# Why total thickness divided by cycle number is not growth per cycle: test program

```python
"""
Result under test: total thickness / cycles is not the growth per cycle (GPC).
With an old oxide d0 below a film that gains g in each cycle, the quotient
is g + d0/N; the slope of thickness against cycle number N gives g.
Symbols: d0 old oxide (nm), g steady GPC (nm/cycle), N number of cycles,
p fraction of the blocked area that opens after each cycle,
eps permittivity, rho = rp/rs ellipsometric reflection ratio.
Materials case: air-exposed iron, rough typical values.
"""
import numpy as np
from scipy.optimize import minimize_scalar

d0 = 1.5
g = 0.10
N_single = 100
cycles = np.array([50, 100, 150, 200])


def grow(n_cycles, blocked=0.0, p=0.0):
    """Total thickness after 0..n_cycles, built one cycle at a time."""
    thickness = [d0]
    for _ in range(n_cycles):
        thickness.append(thickness[-1] + g * (1.0 - blocked))
        blocked *= 1.0 - p
    return np.array(thickness)


# Steady growth: quotient against slope
record = grow(2000)
total = record[cycles]
quotients = total / cycles
assert np.allclose(quotients, g * (1 + d0 / (g * cycles)), rtol=1e-10)
quotient = record[N_single] / N_single
excess = quotient / g - 1
assert abs(excess - 0.15) < 1e-10
slope, intercept = np.polyfit(cycles, total, 1)
assert abs(slope - g) < 1e-10 and abs(intercept - d0) < 1e-8
two_point = (total[-1] - total[0]) / (cycles[-1] - cycles[0])
assert abs(two_point - g) < 1e-10

all_n = np.arange(1, len(record))
all_excess = record[1:] / all_n / g - 1
n_one_percent = int(all_n[all_excess <= 0.01 + 1e-9][0])
assert n_one_percent == round(d0 / (0.01 * g))

# Line forced through the origin: direct minimization against formula
origin_fit = minimize_scalar(
    lambda s: np.sum((total - s * cycles) ** 2),
    bounds=(0.0, 1.0), method="bounded", options={"xatol": 1e-10}).x
origin_formula = g + d0 * cycles.sum() / np.sum(cycles ** 2)
assert abs(origin_fit - origin_formula) < 1e-6

# Slope uncertainty: random noise against formula
noise = 0.10
rng = np.random.default_rng(7)
noisy = total[:, None] + rng.normal(0.0, noise, (len(cycles), 40000))
slope_scatter = np.polyfit(cycles, noisy, 1)[0].std()
slope_sigma = noise / np.sqrt(np.sum((cycles - cycles.mean()) ** 2))
assert abs(slope_scatter / slope_sigma - 1) < 0.03  # sampling noise

# Delayed nucleation
p = 0.20
delayed = grow(200, blocked=1.0, p=p)
n = np.arange(201)
closed_form = d0 + g * n - g * (1 - (1 - p) ** n) / p
assert np.allclose(delayed, closed_form, atol=1e-10)
delay_slope, delay_intercept = np.polyfit(cycles, delayed[cycles], 1)
assert abs(delay_slope - g) < 1e-6
assert abs(delay_intercept - (d0 - g / p)) < 1e-4
delay_quotient = delayed[N_single] / N_single
subtracted = (delayed[N_single] - d0) / N_single
assert subtracted < g < delay_quotient
p_cancel = g / d0
cancel = grow(200, blocked=1.0, p=p_cancel)
cancel_quotient = cancel[N_single] / N_single
assert abs(cancel_quotient / g - 1) < 1e-3

# Old oxide that thickens during the run
extra = 0.5
early_scale = 10.0
early = total + extra * (1 - np.exp(-cycles / early_scale))
steady = total + extra * cycles / cycles[-1]
early_slope = np.polyfit(cycles, early, 1)[0]
steady_slope = np.polyfit(cycles, steady, 1)[0]
assert abs(early_slope - g) < 0.1 * abs(steady_slope - g)

# Ellipsometry: full Fresnel reflection, time factor exp(-i omega t)
wavelength = 633.0
angle_deg = 70.0
index_film = 1.65 + 0.0j
index_oxide = 2.4 + 0.3j
index_iron = 2.9 + 3.1j


def rho(layers):
    """layers: (index, thickness in nm) from the air side to the iron."""
    index = np.array([1.0 + 0j] + [a[0] for a in layers] + [index_iron])
    depth = [0.0] + [a[1] for a in layers]
    sine = np.sin(np.radians(angle_deg))
    cosine = np.sqrt(1 - (sine / index) ** 2)
    result = []
    for polarization in ("p", "s"):
        r = 0.0j
        for j in range(len(index) - 2, -1, -1):
            if polarization == "p":
                a, b = index[j + 1] * cosine[j], index[j] * cosine[j + 1]
            else:
                a, b = index[j] * cosine[j], index[j + 1] * cosine[j + 1]
            r_face = (a - b) / (a + b)
            if j == len(index) - 2:
                r = r_face
            else:
                phase = np.exp(4j * np.pi * index[j + 1] * cosine[j + 1]
                               * depth[j + 1] / wavelength)
                r = (r_face + r * phase) / (1 + r_face * r * phase)
        result.append(r)
    return result[0] / result[1]


def one_layer_reading(film, oxide, upper):
    """Film thickness that a model without old oxide fits best to rho."""
    measured = rho([(index_film, film), (index_oxide, oxide)])
    fit = minimize_scalar(
        lambda d: abs(rho([(index_film, d)]) - measured) ** 2,
        bounds=(0.0, upper), method="bounded", options={"xatol": 1e-8})
    return fit.x


eps_iron = index_iron ** 2


def thin_weight(index):
    eps = index ** 2
    return (eps - 1) * (eps_iron - eps) / eps


w_film, w_oxide = thin_weight(index_film), thin_weight(index_oxide)
weight_ratio = (w_oxide * np.conj(w_film)).real / abs(w_film) ** 2
tiny = 0.02
tiny_ratio = one_layer_reading(0.0, tiny, 5 * tiny) / tiny
assert abs(tiny_ratio / weight_ratio - 1) < 0.01  # second order in thickness
bare_reading = one_layer_reading(0.0, d0, 10.0)
readings = np.array([one_layer_reading(g * k, d0, 40.0) for k in cycles])
optical_quotient = readings[1] / cycles[1]
optical_slope, optical_intercept = np.polyfit(cycles, readings, 1)
assert abs(optical_slope / g - 1) < 0.5 * abs(optical_quotient / g - 1)

print(f"Old oxide d0: {d0:.2f} nm; true GPC g: {g:.3f} nm/cycle")
for k, t, q in zip(cycles, total, quotients):
    print(f"N = {k}: total {t:.2f} nm, quotient {q:.4f} nm/cycle, "
          f"excess {100 * (q / g - 1):.1f} %")
print(f"Excess at N = {N_single}, relative to true GPC: {100*excess:.1f} %")
print(f"Same excess relative to the quotient: {100*(1-g/quotient):.1f} %")
print(f"Cycles for an excess of 1 %: {n_one_percent}")
print(f"Two-point slope, N = 50 and 200: {two_point:.4f} nm/cycle")
print(f"Free line: slope {slope:.4f} nm/cycle, intercept {intercept:.3f} nm")
print(f"Line through origin: {origin_fit:.4f} nm/cycle")
print(f"Thickness noise (one sigma): {noise:.2f} nm")
print(f"Slope uncertainty, formula: {slope_sigma:.6f} nm/cycle")
print(f"Slope uncertainty, random trials: {slope_scatter:.6f} nm/cycle")
print(f"Delay model: p = {p:.2f}, lost thickness g/p = {g/p:.2f} nm")
print(f"Delay: total at N = 100: {delayed[N_single]:.3f} nm")
print(f"Delay: quotient at N = 100: {delay_quotient:.4f} nm/cycle")
print(f"Delay: (total - d0)/N at N = 100: {subtracted:.4f} nm/cycle")
print(f"Delay: line slope {delay_slope:.5f} nm/cycle, "
      f"intercept {delay_intercept:.3f} nm")
print(f"Cancelling delay: p = {p_cancel:.4f}, "
      f"quotient at N = 100: {cancel_quotient:.5f} nm/cycle")
print(f"Oxide thickening assumed: {extra:.2f} nm")
print(f"Early thickening (scale {early_scale:.0f} cycles): "
      f"slope {early_slope:.5f} nm/cycle")
print(f"Steady thickening over 200 cycles: slope {steady_slope:.5f} nm/cycle")
print(f"Ellipsometer: {wavelength:.0f} nm, {angle_deg:.0f} degrees")
print(f"Indices n+ik: film {index_film:.2f}, oxide {index_oxide:.2f}, "
      f"iron {index_iron:.2f}")
print(f"Thin-layer weight of oxide against film: {weight_ratio:.4f}")
print(f"Same weight from Fresnel inversion at {tiny} nm: {tiny_ratio:.4f}")
print(f"Bare old oxide read as film: {bare_reading:.3f} nm")
for k, t in zip(cycles, readings):
    print(f"One-layer optical reading at N = {k}: {t:.3f} nm")
print(f"Optical quotient at N = 100: {optical_quotient:.4f} nm/cycle, "
      f"error {100 * (optical_quotient / g - 1):.1f} %")
print(f"Optical slope: {optical_slope:.5f} nm/cycle, "
      f"error {100 * (optical_slope / g - 1):.2f} %")
print(f"Optical intercept: {optical_intercept:.3f} nm")
print("success")
```

It prints:

```
Old oxide d0: 1.50 nm; true GPC g: 0.100 nm/cycle
N = 50: total 6.50 nm, quotient 0.1300 nm/cycle, excess 30.0 %
N = 100: total 11.50 nm, quotient 0.1150 nm/cycle, excess 15.0 %
N = 150: total 16.50 nm, quotient 0.1100 nm/cycle, excess 10.0 %
N = 200: total 21.50 nm, quotient 0.1075 nm/cycle, excess 7.5 %
Excess at N = 100, relative to true GPC: 15.0 %
Same excess relative to the quotient: 13.0 %
Cycles for an excess of 1 %: 1500
Two-point slope, N = 50 and 200: 0.1000 nm/cycle
Free line: slope 0.1000 nm/cycle, intercept 1.500 nm
Line through origin: 0.1100 nm/cycle
Thickness noise (one sigma): 0.10 nm
Slope uncertainty, formula: 0.000894 nm/cycle
Slope uncertainty, random trials: 0.000890 nm/cycle
Delay model: p = 0.20, lost thickness g/p = 0.50 nm
Delay: total at N = 100: 11.000 nm
Delay: quotient at N = 100: 0.1100 nm/cycle
Delay: (total - d0)/N at N = 100: 0.0950 nm/cycle
Delay: line slope 0.10000 nm/cycle, intercept 1.000 nm
Cancelling delay: p = 0.0667, quotient at N = 100: 0.10002 nm/cycle
Oxide thickening assumed: 0.50 nm
Early thickening (scale 10 cycles): slope 0.10002 nm/cycle
Steady thickening over 200 cycles: slope 0.10250 nm/cycle
Ellipsometer: 633 nm, 70 degrees
Indices n+ik: film 1.65+0.00j, oxide 2.40+0.30j, iron 2.90+3.10j
Thin-layer weight of oxide against film: 1.2514
Same weight from Fresnel inversion at 0.02 nm: 1.2514
Bare old oxide read as film: 1.883 nm
One-layer optical reading at N = 50: 6.887 nm
One-layer optical reading at N = 100: 11.893 nm
One-layer optical reading at N = 150: 16.899 nm
One-layer optical reading at N = 200: 21.905 nm
Optical quotient at N = 100: 0.1189 nm/cycle, error 18.9 %
Optical slope: 0.10012 nm/cycle, error 0.12 %
Optical intercept: 1.881 nm
success
```
